# Polarizability of Interacting Electrons in a Harmonic Well and LDA Response: test program

```python
# Result under test (Hartree atomic units): N interacting electrons in the well
# w0^2 r^2 / 2 have static dipole polarizability alpha = N / w0^2.
# Self-consistent LDA response must reproduce it; the bare Kohn-Sham response
# chi0 must not.  A field F along z adds F*z to the energy of each electron.
# Symbols: n density, u = r*R radial orbital, l angular momentum,
# n1(r)cos(theta) density response and v1(r)cos(theta) potential, per unit field,
# f_xc derivative of the LDA potential with respect to density.
# Radial functions live on a sinc grid, extended to negative r by their parity.
import numpy as np
from scipy import constants, sparse
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from scipy.special import erf
from pyscf.dft import libxc

W0 = 0.5
PI = np.pi


def kinetic(m, spacing):
    """Sinc-grid matrix element of -(1/2) d^2/dx^2 at index distance m."""
    safe = np.where(m == 0, 1, m)
    sign = 1.0 - 2.0 * (m % 2)
    return np.where(m == 0, PI**2 / 6, sign / safe**2) / spacing**2


def slope(m, spacing):
    """Sinc-grid matrix element of d/dx at index distance m."""
    safe = np.where(m == 0, 1, m)
    sign = 1.0 - 2.0 * (m % 2)
    return np.where(m == 0, 0.0, sign / safe) / spacing


# ---------- two interacting electrons on a line, direct diagonalization ----------
def two_electrons(repulsion, quartic, field):
    """Ground energy and dipole -<x1+x2> with soft-Coulomb repulsion."""
    step, half = 0.4, 21
    index = np.arange(-half, half + 1)
    x = step * index
    one = kinetic(index[:, None] - index, step)
    one = one + np.diag(0.5 * W0**2 * x**2 + quartic * x**4 + field * x)
    x1, x2 = np.meshgrid(x, x, indexing="ij")
    pair = repulsion / np.sqrt(1 + (x1 - x2)**2)
    unit = sparse.identity(len(x))
    ham = sparse.kron(one, unit) + sparse.kron(unit, one)
    ham = (ham + sparse.diags(pair.ravel())).tocsr()
    start = np.exp(-W0 * (x1**2 + x2**2) / 4).ravel()
    energy, vec = eigsh(ham, k=1, which="SA", v0=start, ncv=80, tol=1e-11)
    weight = vec[:, 0]**2
    return energy[0], -np.sum((x1 + x2).ravel() * weight) / np.sum(weight)


FIELD = 0.01
QUARTIC = 0.02
e_zero, _ = two_electrons(1.0, 0.0, 0.0)
e_field, dip_on = two_electrons(1.0, 0.0, FIELD)
_, dip_off = two_electrons(0.0, 0.0, FIELD)
_, dip_q_on = two_electrons(1.0, QUARTIC, FIELD)
_, dip_q_off = two_electrons(0.0, QUARTIC, FIELD)
line_exact = 2 / W0**2
assert abs(dip_on / FIELD / line_exact - 1) < 1e-4
assert abs(dip_off / FIELD / line_exact - 1) < 1e-4
assert abs((e_field - e_zero) / (-0.5 * line_exact * FIELD**2) - 1) < 1e-3
assert abs(dip_q_on / dip_q_off - 1) > 0.01   # well anharmonic along the field: theorem fails

# ---------- radial grid, free Hamiltonians and Poisson solvers ----------
H = 0.1
POINTS = 120
idx = np.arange(1, POINTS + 1)
r = H * idx
minus, plus = idx[:, None] - idx, idx[:, None] + idx
free = []
for ang in range(4):
    parity = 1 if ang % 2 else -1
    free.append(kinetic(minus, H) + parity * kinetic(plus, H)
                + np.diag(ang * (ang + 1) / (2 * r**2)))
odd_slope = slope(minus, H) - slope(plus, H)
volume = 4 * PI * H * r**2            # weights of a spherical volume integral
dipole_row = 4 * PI / 3 * H * r**3    # gives <z> of a density n1(r)cos(theta)


def gauss(a):
    return (a / PI)**1.5 * np.exp(-a * r**2)


def gauss_pot(a):
    return erf(np.sqrt(a) * r) / r


def gauss_dipole_pot(a):
    return erf(np.sqrt(a) * r) / r**2 - 2 * np.sqrt(a / PI) * np.exp(-a * r**2) / r


# A Gaussian reference carries the long-range tail; the grid solves the remainder.
A_REF = 0.4
inverse0, inverse1 = np.linalg.inv(free[0]), np.linalg.inv(free[1])
ref_dipole = 2 * A_REF * r * gauss(A_REF)
hartree_kernel = (np.outer(gauss_dipole_pot(A_REF), dipole_row)
                  + (2 * PI / r)[:, None]
                  * (inverse1 @ (np.diag(r) - np.outer(r * ref_dipole, dipole_row))))


def hartree(n):
    charge = volume @ n
    rest = n - charge * gauss(A_REF)
    return charge * gauss_pot(A_REF) + inverse0 @ (2 * PI * r * rest) / r


B_TEST = 0.9
assert np.max(abs(hartree(gauss(B_TEST)) - gauss_pot(B_TEST))) < 1e-8
assert np.max(abs(hartree_kernel @ (2 * B_TEST * r * gauss(B_TEST))
                  - gauss_dipole_pot(B_TEST))) < 1e-8

FLOOR = 1e-12   # below this density the xc potential is held constant


def lda(n):
    """LDA potential and its density derivative (Slater + Perdew-Wang)."""
    out = libxc.eval_xc("LDA_X,LDA_C_PW", np.maximum(n, FLOOR), spin=0, deriv=2)
    v, f = np.ravel(out[1][0]), np.ravel(out[2][0])
    return v, np.where(n > FLOOR, f, 0.0)


sample = np.array([0.003, 0.03, 0.3])
numeric = (lda(sample * 1.001)[0] - lda(sample * 0.999)[0]) / (0.002 * sample)
assert np.max(abs(numeric / lda(sample)[1] - 1)) < 1e-4


# ---------- ground state and linear response of closed shells ----------
def solve_system(occ, use_hartree, use_xc):
    """occ maps l to the number of filled radial levels; returns a result dict."""
    number = sum(2 * (2 * l + 1) * k for l, k in occ.items())
    v_int = np.zeros(POINTS)
    for _ in range(800):
        v = 0.5 * W0**2 * r**2 + v_int
        n = np.zeros(POINTS)
        for l, k in occ.items():
            _, c = eigh(free[l] + np.diag(v))
            n += 2 * (2 * l + 1) * np.sum(c[:, :k]**2, axis=1) / (H * 4 * PI * r**2)
        new = use_hartree * hartree(n) + use_xc * lda(n)[0]
        change = np.max(abs(new - v_int))
        if change < 1e-9:
            break
        v_int = v_int + 0.25 * (new - v_int)
    assert change < 1e-9
    assert abs(volume @ n - number) < 1e-9

    levels = {l: eigh(free[l] + np.diag(v)) for l in range(max(occ) + 2)}
    top = max(levels[l][0][k - 1] for l, k in occ.items())
    bottom = min(levels[l][0][occ.get(l, 0)] for l in levels)
    assert top < bottom               # the filled shells are the lowest ones

    chi0 = np.zeros((POINTS, POINTS))
    freq, strength = [], []
    for l, k in occ.items():
        for level in range(k):
            eps = levels[l][0][level]
            u = levels[l][1][:, level] / np.sqrt(H)
            for l2 in (l - 1, l + 1):
                if l2 < 0:
                    continue
                big = max(l, l2)
                green = np.linalg.inv(free[l2] + np.diag(v - eps))
                chi0 -= big / PI * np.outer(u / r**2, u) * green
                first = occ.get(l2, 0)
                e2, c2 = levels[l2]
                gap = e2[first:] - eps
                element = np.sqrt(H) * (c2[:, first:].T @ (r * u))
                freq.extend(gap)
                strength.extend(2 * gap * 2 * big / 3 * element**2)
    freq, strength = np.array(freq), np.array(strength)

    f_xc = use_xc * lda(n)[1]
    kernel_h = use_hartree * hartree_kernel
    kernel = kernel_h + np.diag(f_xc)
    bare = chi0 @ r
    unit = np.eye(POINTS)
    n1 = np.linalg.solve(unit - chi0 @ kernel, bare)
    n1_h = np.linalg.solve(unit - chi0 @ kernel_h, bare)
    dn = (odd_slope @ (r * n) - n) / r
    curv_h = -use_hartree * 4 * PI / (3 * number) * (volume @ n**2)
    curv_xc = -(volume @ (f_xc * dn**2)) / (3 * number)
    curvature = W0**2 + curv_h + curv_xc
    alpha0 = -dipole_row @ bare

    # Sternheimer response against the explicit sum over transitions
    assert abs(np.sum(strength / freq**2) / alpha0 - 1) < 1e-7
    assert abs(np.sum(strength) / number - 1) < 1e-6
    # frequency-weighted sum rule against the integral over the density
    assert abs(np.sum(strength * freq**2) / (number * curvature) - 1) < 1e-4
    assert alpha0 >= number / curvature * (1 - 1e-6)
    # rigid displacement of density and of the Kohn-Sham potential
    assert np.max(abs(n1 - dn / W0**2)) < 1e-5
    v1 = r + kernel @ n1
    inner = (r > 1) & (r < 4)
    v_slope = CubicSpline(r, v)(r, 1)
    assert np.max(abs(v1 - v_slope / W0**2)[inner]) < 1e-3
    return dict(N=number, exact=number / W0**2, chi0=alpha0,
                scf=-dipole_row @ n1, h_only=-dipole_row @ n1_h,
                curvature=curvature, curv_h=curv_h, curv_xc=curv_xc,
                bound=number / curvature, lowest=np.min(freq), v1=v1)


shells = [{0: 1}, {0: 1, 1: 1}, {0: 2, 1: 1, 2: 1}]
results = [solve_system(occ, 1, 1) for occ in shells]
for res in results:
    assert abs(res["scf"] / res["exact"] - 1) < 1e-5
    assert res["curvature"] < W0**2
    assert res["chi0"] > 1.05 * res["exact"]
    assert res["h_only"] < 0.995 * res["exact"]

pure_hartree = solve_system(shells[1], 1, 0)
assert abs(pure_hartree["scf"] / pure_hartree["exact"] - 1) < 1e-5
assert pure_hartree["chi0"] > 1.05 * pure_hartree["exact"]
free_electrons = solve_system(shells[1], 0, 0)
assert abs(free_electrons["chi0"] / free_electrons["exact"] - 1) < 1e-7

# ---------- printed numbers ----------
print(f"well frequency w0 = {W0:.3f} hartree")
print(f"w0 squared = {W0**2:.4f} a.u.")
print("Two electrons on a line, direct diagonalization")
print(f"field = {FIELD:.3f} a.u.; quartic coefficient = {QUARTIC:.3f} a.u.")
print(f"N/w0^2 = {line_exact:.5f} a.u.")
print(f"harmonic, repulsion on: alpha = {dip_on / FIELD:.5f} a.u.")
print(f"harmonic, repulsion off: alpha = {dip_off / FIELD:.5f} a.u.")
print(f"harmonic, repulsion on: energy shift = {e_field - e_zero:.4e} hartree")
print(f"quartic added, repulsion on: alpha = {dip_q_on / FIELD:.4f} a.u.")
print(f"quartic added, repulsion off: alpha = {dip_q_off / FIELD:.4f} a.u.")
for res in results:
    print(f"LDA closed shells, N = {res['N']}")
    print(f"  exact N/w0^2 = {res['exact']:.4f} bohr^3")
    print(f"  self-consistent LDA alpha = {res['scf']:.4f} bohr^3")
    print(f"  chi0 alone = {res['chi0']:.4f} bohr^3")
    print(f"  ratio chi0 alone / exact = {res['chi0'] / res['exact']:.4f}")
    print(f"  Hartree kernel only = {res['h_only']:.4f} bohr^3")
    print(f"  curvature, Hartree part = {res['curv_h']:.5f} a.u.")
    print(f"  curvature, xc part = {res['curv_xc']:.5f} a.u.")
    print(f"  mean curvature of KS well = {res['curvature']:.5f} a.u.")
    print(f"  lower bound on chi0 value = {res['bound']:.4f} bohr^3")
    print(f"  lowest dipole KS transition = {res['lowest']:.4f} hartree")
mid = results[1]
spot = int(np.argmin(abs(r - 2.0)))
angstrom3 = (constants.physical_constants["Bohr radius"][0] * 1e10)**3
print("N = 8, further results")
print(f"radius of comparison = {r[spot]:.2f} bohr")
print(f"bare perturbation there = {r[spot]:.4f} hartree per a.u. of field")
print(f"total perturbation there = {mid['v1'][spot]:.4f} hartree per a.u. of field")
print(f"LDA alpha = {mid['scf'] * angstrom3:.4f} cubic angstrom")
print(f"chi0 alone = {mid['chi0'] * angstrom3:.4f} cubic angstrom")
print(f"Hartree ground state, chi0 alone = {pure_hartree['chi0']:.4f} bohr^3")
print(f"Hartree ground state and kernel = {pure_hartree['scf']:.4f} bohr^3")
print(f"no interaction, chi0 alone = {free_electrons['chi0']:.4f} bohr^3")
print("finished without a failed check")
```

Printed output:

```
well frequency w0 = 0.500 hartree
w0 squared = 0.2500 a.u.
Two electrons on a line, direct diagonalization
field = 0.010 a.u.; quartic coefficient = 0.020 a.u.
N/w0^2 = 8.00000 a.u.
harmonic, repulsion on: alpha = 8.00000 a.u.
harmonic, repulsion off: alpha = 8.00000 a.u.
harmonic, repulsion on: energy shift = -4.0000e-04 hartree
quartic added, repulsion on: alpha = 4.3811 a.u.
quartic added, repulsion off: alpha = 4.7375 a.u.
LDA closed shells, N = 2
  exact N/w0^2 = 8.0000 bohr^3
  self-consistent LDA alpha = 8.0000 bohr^3
  chi0 alone = 11.5353 bohr^3
  ratio chi0 alone / exact = 1.4419
  Hartree kernel only = 6.3643 bohr^3
  curvature, Hartree part = -0.13763 a.u.
  curvature, xc part = 0.06496 a.u.
  mean curvature of KS well = 0.17734 a.u.
  lower bound on chi0 value = 11.2780 bohr^3
  lowest dipole KS transition = 0.4160 hartree
LDA closed shells, N = 8
  exact N/w0^2 = 32.0000 bohr^3
  self-consistent LDA alpha = 32.0000 bohr^3
  chi0 alone = 75.6816 bohr^3
  ratio chi0 alone / exact = 2.3651
  Hartree kernel only = 27.6554 bohr^3
  curvature, Hartree part = -0.16925 a.u.
  curvature, xc part = 0.03978 a.u.
  mean curvature of KS well = 0.12053 a.u.
  lower bound on chi0 value = 66.3761 bohr^3
  lowest dipole KS transition = 0.3131 hartree
LDA closed shells, N = 20
  exact N/w0^2 = 80.0000 bohr^3
  self-consistent LDA alpha = 80.0000 bohr^3
  chi0 alone = 285.8766 bohr^3
  ratio chi0 alone / exact = 3.5735
  Hartree kernel only = 72.1106 bohr^3
  curvature, Hartree part = -0.18636 a.u.
  curvature, xc part = 0.02792 a.u.
  mean curvature of KS well = 0.09156 a.u.
  lower bound on chi0 value = 218.4468 bohr^3
  lowest dipole KS transition = 0.2473 hartree
N = 8, further results
radius of comparison = 2.00 bohr
bare perturbation there = 2.0000 hartree per a.u. of field
total perturbation there = 0.1150 hartree per a.u. of field
LDA alpha = 4.7419 cubic angstrom
chi0 alone = 11.2149 cubic angstrom
Hartree ground state, chi0 alone = 90.2750 bohr^3
Hartree ground state and kernel = 32.0000 bohr^3
no interaction, chi0 alone = 32.0000 bohr^3
finished without a failed check
```
